# Bounding a compound's free energy from observed ternary coexistences by linear programming: a program that tests the result

```python
"""Bounds on an unknown formation free energy from observed coexistences.

Result under test: phases in a set S coexist if a vector mu exists with
  N_p.mu = G_p (p in S),  N_q.mu <= G_q - d*n_q (q not in S).
N: element counts, n: atoms per formula, G: free energy per formula (eV),
mu: chemical potentials (eV), d: margin (eV/atom). Minimizing and maximizing
the unknown G gives its interval; an empty feasible set means inconsistency.
The independent road enumerates balanced reactions, without any mu.
Energies of the Ti-Si-N example are rough; its observations are posited.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar

BOX = 50.0  # eV, stands for "no bound"


def run_lp(N, observations, low, high, cost, margin=(0.0, 0.0)):
    """Variables: G of all phases, one mu per observation, margin d."""
    P, K = len(N), len(observations)
    size = P + 3 * K + 1
    equal, below = [], []
    for k, S in enumerate(observations):
        for q in range(P):
            row = np.zeros(size)
            row[q] = -1.0
            row[P + 3 * k:P + 3 * k + 3] = N[q]
            if q in S:
                equal.append(row)
            else:
                row[-1] = N[q].sum()
                below.append(row)
    equal, below = np.array(equal), np.array(below)
    bounds = list(zip(low, high)) + [(None, None)] * (3 * K) + [margin]
    full_cost = np.zeros(size)
    for index, value in cost.items():
        full_cost[index] = value
    args = dict(A_ub=below, b_ub=np.zeros(len(below)), A_eq=equal,
                b_eq=np.zeros(len(equal)), bounds=bounds, method="highs")
    res = linprog(full_cost, **args)
    if res.status not in (0, 2):
        res = linprog(full_cost, options={"presolve": False}, **args)
    assert res.status in (0, 2), res.message
    if res.status == 2:
        return None
    weights = -(equal[:, :P].T @ res.eqlin.marginals
                + below[:, :P].T @ res.ineqlin.marginals)
    return res.fun, weights


def free_limits(G, u):
    low, high = np.array(G, float), np.array(G, float)
    low[u], high[u] = -BOX, BOX
    return low, high


def interval(N, observations, low, high, u, d=0.0):
    a = run_lp(N, observations, low, high, {u: 1.0}, (d, d))
    if a is None:
        return None
    b = run_lp(N, observations, low, high, {u: -1.0}, (d, d))
    assert b is not None
    return a[0], -b[0], a[1], -b[1]


def best_margin(N, observations, low, high):
    last = len(N) + 3 * len(observations)
    return -run_lp(N, observations, low, high, {last: -1.0}, (-BOX, BOX))[0]


def reactions(N, S):
    """All basic balanced reactions that consume one formula of each in S."""
    S = list(S)
    target = N[S].sum(axis=0).astype(float)
    trios = np.array(list(combinations(range(len(N)), 3)))
    matrices = N[trios].transpose(0, 2, 1).astype(float)
    regular = np.abs(np.linalg.det(matrices)) > 0.5
    trios, matrices = trios[regular], matrices[regular]
    rhs = np.tile(target[None, :, None], (len(trios), 1, 1))
    amounts = np.linalg.solve(matrices, rhs)[:, :, 0]
    keep = amounts.min(axis=1) > -1e-9
    table = np.zeros((keep.sum(), len(N)))
    np.put_along_axis(table, trios[keep], amounts[keep], axis=1)
    table[:, S] -= 1.0
    return table


def allowed(table, G, u, value):
    trial = np.array(G, float)
    trial[u] = value
    return (table @ trial).min() > -1e-9


def edge(table, G, u, inside, outside):
    if allowed(table, G, u, outside):
        return outside
    for _ in range(60):
        middle = 0.5 * (inside + outside)
        if allowed(table, G, u, middle):
            inside = middle
        else:
            outside = middle
    return inside


# ---- random ternary systems: hide one energy, recover its exact interval
rng = np.random.default_rng(5)
n_systems, worst_random, n_finite = 0, 0.0, 0
while n_systems < 25:
    formulas = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
    seen = {(1.0, 0.0, 0.0), (0.0, 1.0, 0.0), (0.0, 0.0, 1.0)}
    while len(formulas) < 9:
        f = rng.integers(0, 4, 3)
        if np.count_nonzero(f) < 2:
            continue
        key = tuple(np.round(f / f.sum(), 8))
        if key not in seen:
            seen.add(key)
            formulas.append(tuple(f))
    Nr = np.array(formulas)
    Gr = -rng.uniform(0.2, 1.0, 9) * Nr.sum(axis=1)
    Gr[:3] = 0.0
    facets = [S for S in combinations(range(9), 3)
              if abs(np.linalg.det(Nr[list(S)].astype(float))) > 0.5
              and (reactions(Nr, S) @ Gr).min() > -1e-9]
    hidden = max(max(S) for S in facets)
    if hidden < 3:
        continue
    first = next(S for S in facets if hidden in S)
    chosen = [S for S in facets if S == first or rng.random() < 0.6]
    found = interval(Nr, chosen, *free_limits(Gr, hidden), hidden)
    table = np.vstack([reactions(Nr, S) for S in chosen])
    assert found is not None
    assert found[0] - 1e-6 <= Gr[hidden] <= found[1] + 1e-6
    for bound, outside in ((found[0], -BOX), (found[1], BOX)):
        direct = edge(table, Gr, hidden, Gr[hidden], outside)
        worst_random = max(worst_random, abs(direct - bound))
        n_finite += abs(bound) < BOX - 1e-6
    n_systems += 1
assert worst_random < 1e-5  # solver feasibility tolerance is 1e-7

# ---- worked example: Ti-Si-N, counts in the order Ti, Si, N
names = ["Ti", "Si", "N2", "TiN", "Si3N4", "TiSi", "Ti5Si3", "TiSi2"]
N = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 2], [1, 0, 1], [0, 3, 4],
              [1, 1, 0], [5, 3, 0], [1, 2, 0]])
G = np.array([0, 0, 0, -2.5, -4.3, -1.35, -6.0, 0.0])
half = np.array([0, 0, 0, 0.05, 0.10, 0.05, 0.20, 0.0])
ix = {name: i for i, name in enumerate(names)}
u = ix["TiSi2"]
reports = {"E1": ("TiN", "Si"), "E2": ("TiSi2", "TiSi", "TiN"),
           "E3": ("Ti5Si3", "TiSi", "TiN"), "E4": ("TiSi2", "Si3N4"),
           "E5": ("Ti", "Si3N4")}
obs = {key: tuple(ix[p] for p in ps) for key, ps in reports.items()}
good = [obs[k] for k in ("E1", "E2", "E3")]
low, high = free_limits(G, u)
separate = {k: interval(N, [obs[k]], low, high, u) for k in obs}
g_min, g_max, w_min, w_max = interval(N, good, low, high, u)

# direct scan of the definition by balanced reactions
table = np.vstack([reactions(N, S) for S in good])
scan = [g for g in np.linspace(-3, 0, 601) if allowed(table, G, u, g)]
direct_min = edge(table, G, u, scan[0], -BOX)
direct_max = edge(table, G, u, scan[-1], BOX)
assert abs(direct_min - g_min) < 1e-6 and abs(direct_max - g_max) < 1e-6

# joint interval equals the intersection when known energies are fixed
assert abs(g_min - max(separate[k][0] for k in ("E1", "E2", "E3"))) < 1e-6
assert abs(g_max - min(separate[k][1] for k in ("E1", "E2", "E3"))) < 1e-6

# multipliers are balanced reactions that carry the bound
others = np.arange(len(N)) != u
for w, bound in ((w_min, g_min), (w_max, g_max)):
    assert np.allclose(w[others] @ N[others], N[u], atol=1e-7)
    assert abs(w[others] @ G[others] - bound) < 1e-6

# change of elemental reference moves the bounds by N_u.shift only
shift = np.array([0.3, -0.2, 0.7])
moved = interval(N, good, *free_limits(G + N @ shift, u), u)
assert np.allclose(np.array(moved[:2]) - N[u] @ shift, [g_min, g_max],
                   atol=1e-6)

# omission of Si3N4 from the list can only widen the interval
G_omit = G.copy()
G_omit[ix["Si3N4"]] = BOX
omitted = interval(N, good, *free_limits(G_omit, u), u)
assert omitted[0] < g_min - 0.01 and omitted[1] > g_max - 1e-6

# uncertain data: joint program against all corners of the data box
low_box, high_box = low - half, high + half
box = interval(N, good, low_box, high_box, u)
corners = []
for signs in product((-1, 1), repeat=4):
    Gc = G.copy()
    Gc[3:7] += np.array(signs) * half[3:7]
    one = interval(N, good, *free_limits(Gc, u), u)
    if one is not None:
        corners.append(one[:2])
corners = np.array(corners)
assert abs(corners[:, 0].min() - box[0]) < 1e-6
assert abs(corners[:, 1].max() - box[1]) < 1e-6

# crossing tie lines: degenerate without a margin, infeasible with one
d = 1e-3
crossing = [obs["E1"], obs["E4"]]
cross_zero = interval(N, crossing, low, high, u)
assert cross_zero is not None and abs(cross_zero[1] - cross_zero[0]) < 1e-5
assert interval(N, crossing, low_box, high_box, u) is not None
assert interval(N, crossing, low_box, high_box, u, d) is None
with_margin = interval(N, good, low, high, u, d)
assert with_margin is not None

# every inconsistent subset contains an inconsistent single or pair
status = {}
for size in range(1, 6):
    for keys in combinations(obs, size):
        status[keys] = interval(N, [obs[k] for k in keys],
                                low, high, u, d) is not None
        if size > 2:
            assert status[keys] == all(status[pair] for pair
                                       in combinations(keys, 2))
bad_single = [k[0] for k, ok in status.items() if len(k) == 1 and not ok]
bad_pairs = ["+".join(k) for k, ok in status.items()
             if len(k) == 2 and not ok and not set(k) & set(bad_single)]
assert separate["E5"] is None

# largest margin; for E5 compare with enumerated two-product reactions
margin_good = best_margin(N, good, low, high)
margin_cross = best_margin(N, crossing, low, high)
margin_bad = best_margin(N, [obs["E5"]], low, high)
assert margin_good > 0 and abs(margin_cross) < 1e-6 and margin_bad < 0
assert interval(N, good, low, high, u, 0.99 * margin_good) is not None
assert interval(N, good, low, high, u, 1.01 * margin_good) is None
a, b = obs["E5"]
side = N @ np.cross(N[a], N[b])
options = []
for q, r in product(range(len(N)), repeat=2):
    if u not in (q, r) and side[q] > 0 > side[r]:
        cq, cr = -side[r], side[q]
        made = cq * N[q] + cr * N[r]
        used = np.linalg.lstsq(N[[a, b]].T.astype(float), made,
                               rcond=None)[0]
        energy = cq * G[q] + cr * G[r] - used @ G[[a, b]]
        options.append((energy / made.sum(), names[q], names[r]))
worst_reaction = min(options)
assert abs(worst_reaction[0] - margin_bad) < 1e-6

# ---- nitrogen pressure window of the TiN/Si contact at mid-interval
T = 1000.0
kT = const.k * T / const.e
g_mid = 0.5 * (g_min + g_max)
G_mid = G.copy()
G_mid[u] = g_mid
mu_index = len(N) + 2
mu_low = run_lp(N, [obs["E1"]], G_mid, G_mid, {mu_index: 1.0})[0]
mu_high = -run_lp(N, [obs["E1"]], G_mid, G_mid, {mu_index: -1.0})[0]
torr_per_bar = const.bar / const.torr
p_low = np.exp(2 * mu_low / kT) * torr_per_bar
p_high = np.exp(2 * mu_high / kT) * torr_per_bar
assert abs(mu_high - G[ix["Si3N4"]] / 4) < 1e-6
assert abs(mu_low - (G[ix["TiN"]] - g_mid)) < 1e-6

# ---- sizes of neglected effects
vacancy = 0.10
cost_vacancy = kT * np.log((1 - vacancy) / vacancy)


def vacancy_energy(y):
    return y * cost_vacancy + kT * (y * np.log(y) + (1 - y) * np.log(1 - y))


best = minimize_scalar(vacancy_energy, bounds=(1e-6, 0.9), method="bounded",
                       options={"xatol": 1e-10})
shift_vacancy = kT * np.log(1 - vacancy)
assert abs(best.fun - shift_vacancy) < 1e-8
G_vac = G.copy()
G_vac[ix["TiN"]] += shift_vacancy
vac = interval(N, good, *free_limits(G_vac, u), u)
assert abs(vac[0] - g_min - w_min[ix["TiN"]] * shift_vacancy) < 1e-6
volume_A3, film_nm, gamma = 43.0, 20.0, 1.0
e_interface = gamma * volume_A3 * 1e-30 / (film_nm * 1e-9) / const.e
stress_GPa, modulus_GPa = 1.0, 300.0
e_stress = (stress_GPa**2 / modulus_GPa * 1e9 * volume_A3 * 1e-30) / const.e
dT = 100.0
e_temperature = const.k * dT / const.e
D_cm2, hours = 1e-16, 1.0
length_nm = np.sqrt(D_cm2 * hours * 3600) * 1e7
total_mev = 1e3 * (abs(vac[0] - g_min) + e_interface + e_stress
                   + e_temperature)


def show(pair):
    if pair is None:
        return "infeasible"
    text = [("none" if abs(x) > BOX - 1e-6 else f"{x:.4f}")
            for x in pair[:2]]
    return f"lower {text[0]}, upper {text[1]} eV"


def recipe(w):
    return ", ".join(f"{names[i]} {w[i]:+.3f}" for i in range(len(N))
                     if i != u and abs(w[i]) > 1e-7)


print(f"random systems tested: {n_systems}, finite bounds: {n_finite}")
print(f"largest deviation LP - enumeration: {worst_random:.1e} eV")
print(f"temperature: {T:.0f} K, kT = {kT:.5f} eV")
for i in range(3, 7):
    print(f"G({names[i]}) = {G[i]:.2f} +/- {half[i]:.2f} eV/formula (rough)")
for key in reports:
    print(f"{key} {'/'.join(reports[key])}: {show(separate[key])}")
print(f"E1+E2+E3, LP: {show((g_min, g_max))} per TiSi2")
print(f"same by enumeration: {show((direct_min, direct_max))}")
to_kj = const.e * const.N_A / 1e3
print(f"same in kJ/mol: {g_min * to_kj:.1f} to {g_max * to_kj:.1f}")
print(f"interval width: {1e3 * (g_max - g_min):.1f} meV")
print(f"lower-bound weights: {recipe(w_min)}")
print(f"upper-bound weights: {recipe(w_max)}")
print(f"with uncertain data: {show(box)}")
print(f"Si3N4 omitted from list: {show(omitted)}")
print(f"margin used in conflict tests: {1e3 * d:.1f} meV/atom")
print(f"E1+E2+E3 with this margin: {show(with_margin)}")
print(f"E1+E4 without margin: {show(cross_zero)}")
print(f"inconsistent single reports: {bad_single}")
print(f"inconsistent pairs of the rest: {bad_pairs}")
print(f"largest margin E1+E2+E3: {1e3 * margin_good:.2f} meV/atom")
print(f"largest margin E1+E4: {abs(1e3 * margin_cross):.2f} meV/atom")
print(f"largest margin E5: {1e3 * margin_bad:.1f} meV/atom")
print(f"E5 decisive products: {worst_reaction[1]}, {worst_reaction[2]}")
print(f"mid-interval G(TiSi2): {g_mid:.4f} eV")
print(f"TiN/Si contact, mu_N: {mu_low:.4f} to {mu_high:.4f} eV")
print(f"TiN/Si contact, p(N2): {p_low:.2e} to {p_high:.2e} Torr")
print(f"reference N2 pressure: {torr_per_bar:.0f} Torr")
print(f"Si nitridation at that pressure: {G[ix['Si3N4']]:.2f} eV per Si3N4")
print(f"N vacancies {vacancy:.2f}: lower bound moves "
      f"{1e3 * (vac[0] - g_min):.1f} meV")
print(f"TiSi2 volume {volume_A3:.0f} A^3 (rough), film {film_nm:.0f} nm")
print(f"interface energy {gamma:.0f} J/m^2: {1e3 * e_interface:.1f} meV")
print(f"stress {stress_GPa:.0f} GPa, modulus {modulus_GPa:.0f} GPa: "
      f"{1e3 * e_stress:.2f} meV")
print(f"{dT:.0f} K mismatch at 1 k_B per TiSi2: "
      f"{1e3 * e_temperature:.1f} meV")
print(f"sum of these four sizes: {total_mev:.1f} meV")
print(f"diffusion length, D={D_cm2:.0e} cm2/s, {hours:.0f} h: "
      f"{length_nm:.1f} nm")
print("all assertions hold")
```

Running it gives:

```
random systems tested: 25, finite bounds: 48
largest deviation LP - enumeration: 1.0e-08 eV
temperature: 1000 K, kT = 0.08617 eV
G(TiN) = -2.50 +/- 0.05 eV/formula (rough)
G(Si3N4) = -4.30 +/- 0.10 eV/formula (rough)
G(TiSi) = -1.35 +/- 0.05 eV/formula (rough)
G(Ti5Si3) = -6.00 +/- 0.20 eV/formula (rough)
E1 TiN/Si: lower -1.4250, upper none eV
E2 TiSi2/TiSi/TiN: lower -1.7250, upper -1.3500 eV
E3 Ti5Si3/TiSi/TiN: lower -1.7250, upper none eV
E4 TiSi2/Si3N4: lower none, upper -1.4250 eV
E5 Ti/Si3N4: infeasible
E1+E2+E3, LP: lower -1.4250, upper -1.3500 eV per TiSi2
same by enumeration: lower -1.4250, upper -1.3500 eV
same in kJ/mol: -137.5 to -130.3
interval width: 75.0 meV
lower-bound weights: Si +2.750, TiN +1.000, Si3N4 -0.250
upper-bound weights: Si +1.000, TiSi +1.000
with uncertain data: lower -1.5000, upper -1.3000 eV
Si3N4 omitted from list: lower -1.7250, upper -1.3500 eV
margin used in conflict tests: 1.0 meV/atom
E1+E2+E3 with this margin: lower -1.4203, upper -1.3510 eV
E1+E4 without margin: lower -1.4250, upper -1.4250 eV
inconsistent single reports: ['E5']
inconsistent pairs of the rest: ['E1+E4']
largest margin E1+E2+E3: 13.04 meV/atom
largest margin E1+E4: 0.00 meV/atom
largest margin E5: -731.2 meV/atom
E5 decisive products: TiN, Ti5Si3
mid-interval G(TiSi2): -1.3875 eV
TiN/Si contact, mu_N: -1.1125 to -1.0750 eV
TiN/Si contact, p(N2): 4.59e-09 to 1.10e-08 Torr
reference N2 pressure: 750 Torr
Si nitridation at that pressure: -4.30 eV per Si3N4
N vacancies 0.10: lower bound moves -9.1 meV
TiSi2 volume 43 A^3 (rough), film 20 nm
interface energy 1 J/m^2: 13.4 meV
stress 1 GPa, modulus 300 GPa: 0.89 meV
100 K mismatch at 1 k_B per TiSi2: 8.6 meV
sum of these four sizes: 32.0 meV
diffusion length, D=1e-16 cm2/s, 1 h: 6.0 nm
all assertions hold
```
